# Why the apex of a V-groove outruns the growing film: verification in Python

```python
"""Conformal film growth in a V-shaped groove.

Result under test: if a film grows at equal normal rate on both walls of a
groove with half-angle alpha (wall to symmetry plane), the apex of the open
groove rises 1/sin(alpha) times as fast as the film thickens.

Symbols: t = film thickness normal to the wall, y = height above the original
apex, x = distance from the symmetry plane, w = opening, h = groove depth.
All lengths are in nm. The film surface is computed from its definition: the
points at distance t from the original surface, which is sampled densely.
Only the half x >= 0 is sampled, since the groove is symmetric.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def sampled_profile(angle, opening, bottom=0.0, samples=40001):
    """Right half of the original surface: floor, inclined wall, flat field."""
    depth = (opening - bottom) / 2 / np.tan(angle)
    wall_x = np.linspace(bottom / 2, opening / 2, samples)
    wall_y = np.linspace(0.0, depth, samples)
    field_x = np.linspace(opening / 2, opening / 2 + 60.0, samples)[1:]
    xs = np.concatenate([wall_x, field_x])
    ys = np.concatenate([wall_y, np.full(field_x.size, depth)])
    if bottom > 0:
        floor_x = np.linspace(0.0, bottom / 2, 2001)[:-1]
        xs = np.concatenate([floor_x, xs])
        ys = np.concatenate([np.zeros(floor_x.size), ys])
    return xs, ys


def film_height(x, thickness, profile):
    """Height of the film surface above position x, from the distance."""
    xs, ys = profile

    def excess(y):
        return np.sqrt(np.min((xs - x) ** 2 + (ys - y) ** 2)) - thickness

    lower = np.interp(x, xs, ys)
    upper = ys[-1] + 2 * thickness + 1.0
    return brentq(excess, lower, upper, xtol=1e-10)


def numerical_rate(thickness, profile, step=0.25):
    """Apex rise per unit film thickness, by central difference."""
    return (film_height(0.0, thickness + step, profile)
            - film_height(0.0, thickness - step, profile)) / (2 * step)


# Inputs: rough typical values for ALD of ruthenium in a tapered trench
alpha_deg = 5.0
alpha = np.radians(alpha_deg)
w = 20.0
growth_per_cycle = 0.05
t_sample = 5.0
t_late = 30.0
bottom_width = 3.0
coverage = 0.8
molecule_size = 0.8
atom_size = 0.27
thickness_error = 0.5

sin_a, cos_a, tan_a = np.sin(alpha), np.cos(alpha), np.tan(alpha)
h = w / 2 / tan_a
groove = sampled_profile(alpha, w)

# Apex height and rate for several half-angles
for degrees in (4.0, 5.0, 6.0, 20.0, 45.0):
    angle = np.radians(degrees)
    trial = sampled_profile(angle, w)
    for thickness in (2.0, 5.0):
        assert abs(film_height(0.0, thickness, trial)
                   - thickness / np.sin(angle)) < 1e-4
    assert abs(numerical_rate(4.0, trial) - 1 / np.sin(angle)) < 1e-3
ratio = 1 / sin_a
ratio_numerical = numerical_rate(t_sample, groove)
assert abs(ratio_numerical - ratio) < 1e-3
assert abs(ratio_numerical - 1 / tan_a) > 0.03   # excludes the cotangent
assert abs(ratio_numerical - 11.5) < 0.05        # the rounded claim

# The film walls stay parallel to the original walls
apex_sample = film_height(0.0, t_sample, groove)
for gap in (atom_size, molecule_size, 4.0):
    wedge = film_height(gap / 2, t_sample, groove) - apex_sample
    assert abs(wedge - gap / (2 * tan_a)) < 1e-3

# Open area below the original top plane, by quadrature of the film surface
x_grid = np.linspace(0.0, w / 2, 201)
open_depth = np.array([max(h - film_height(x, t_sample, groove), 0.0)
                       for x in x_grid])
area_numerical = 2 * np.sum((open_depth[1:] + open_depth[:-1]) / 2
                            * np.diff(x_grid))
area_formula = (h - t_sample / sin_a) ** 2 * tan_a
# tolerance: trapezoid error at the edge of the open region
assert abs(area_numerical - area_formula) < 0.03

# Arrival at the top plane, end of the simple law, and growth beyond it
t_fill = w / 2 * cos_a
t_limit = w / (2 * cos_a)
assert abs(film_height(0.0, t_fill, groove) - h) < 1e-4
assert abs(film_height(0.0, t_limit, groove) - t_limit / sin_a) < 1e-4
for thickness in (10.5, 15.0, t_late):
    beyond = h + np.sqrt(thickness ** 2 - w ** 2 / 4)
    assert abs(film_height(0.0, thickness, groove) - beyond) < 1e-4
    assert beyond < thickness / sin_a - 1.0      # the simple law has ended
late_rate = t_late / np.sqrt(t_late ** 2 - w ** 2 / 4)
assert abs(numerical_rate(t_late, groove) - late_rate) < 1e-3
field_x = w / 2 + 40.0
dimple_fill = (film_height(field_x, t_fill, groove)
               - film_height(0.0, t_fill, groove))
dimple_late = (film_height(field_x, t_late, groove)
               - film_height(0.0, t_late, groove))
assert abs(dimple_fill - t_fill) < 1e-3
assert abs(dimple_late - (t_late - np.sqrt(t_late ** 2 - w ** 2 / 4))) < 1e-3

# Flat bottom with the same opening and the same wall angle
flat_groove = sampled_profile(alpha, w, bottom_width)
flat_depth = (w - bottom_width) / 2 / tan_a
t_meet = bottom_width / 2 * cos_a / (1 - sin_a)
for thickness in (0.5 * t_meet, 0.95 * t_meet):
    assert abs(film_height(0.0, thickness, flat_groove) - thickness) < 1e-4
for thickness in (1.05 * t_meet, 5.0, t_fill):
    expected = thickness / sin_a - bottom_width / 2 / tan_a
    assert abs(film_height(0.0, thickness, flat_groove) - expected) < 1e-4
assert abs(film_height(0.0, t_fill, flat_groove) - flat_depth) < 1e-4

# Imperfect step coverage: relative normal rate = coverage + gradient * y.
# The time variable is the nominal film thickness at the top plane.
gradient = (1 - coverage) / h
u_start = np.arcsinh(tan_a)


def graded_apex(t):
    return coverage / gradient * (np.sinh(u_start)
                                  / np.sinh(u_start - gradient * t) - 1)


def ray_motion(t, state):
    """Growth ray: position (x, y) and unit normal (nx, ny)."""
    x, y, nx, ny = state
    speed = coverage + gradient * y
    return [speed * nx, speed * ny, gradient * ny * nx,
            -gradient * (1 - ny * ny)]


def reaches_axis(t, state):
    return state[0]


reaches_axis.terminal = True
for start in (0.1 * h, 0.5 * h, 0.9 * h):
    ray = solve_ivp(ray_motion, (0.0, 3 * w),
                    [start * tan_a, start, -cos_a, sin_a],
                    events=reaches_axis, rtol=1e-10, atol=1e-12)
    arrival = ray.t_events[0][0]
    height = ray.y_events[0][0][1]
    assert abs(graded_apex(arrival) - height) < 1e-5
t_fill_graded = (u_start - np.arcsinh(coverage * tan_a)) / gradient
assert abs(graded_apex(t_fill_graded) - h) < 1e-6
graded_start = coverage / sin_a
graded_end = np.sqrt(1 + 1 / (coverage * tan_a) ** 2)
dt = 1e-4
assert abs((graded_apex(dt) - graded_apex(-dt)) / (2 * dt)
           - graded_start) < 1e-4
assert abs((graded_apex(t_fill_graded + dt) - graded_apex(t_fill_graded - dt))
           / (2 * dt) - graded_end) < 1e-4

# A thickness error common to both walls
apex_shift = (film_height(0.0, t_sample + thickness_error, groove)
              - apex_sample)
assert abs(apex_shift - thickness_error / sin_a) < 1e-4

print("INPUTS (rough typical values)")
print(f"half-angle: {alpha_deg:.1f} degrees")
print(f"trench opening: {w:.1f} nm")
print(f"growth per cycle: {growth_per_cycle:.2f} nm")
print("MAIN RESULT")
print(f"sin, cos, tan of half-angle: {sin_a:.5f}, {cos_a:.5f}, {tan_a:.5f}")
print(f"apex rise / film thickness, formula: {ratio:.3f}")
print(f"same ratio from distance definition: {ratio_numerical:.3f}")
print(f"wrong factor, cotangent: {1 / tan_a:.3f}")
print("WORKED TRENCH")
print(f"depth: {h:.2f} nm")
print(f"depth / opening: {h / w:.2f}")
print(f"sample film thickness: {t_sample:.1f} nm")
print(f"apex height at sample thickness: {apex_sample:.2f} nm")
print(f"open area then, quadrature: {area_numerical:.1f} nm^2")
print(f"open area then, formula: {area_formula:.1f} nm^2")
print(f"thickness when apex is at top plane: {t_fill:.3f} nm")
print(f"cycles to reach top plane, no nucleation delay: {t_fill / growth_per_cycle:.1f}")
print(f"apex rise per cycle: {growth_per_cycle * ratio:.3f} nm")
print(f"thickness where simple law ends: {t_limit:.3f} nm")
print(f"apex height where simple law ends: {t_limit / sin_a:.2f} nm")
print(f"dimple when apex is at top plane: {dimple_fill:.2f} nm")
print(f"late film thickness: {t_late:.1f} nm")
print(f"dimple at late thickness: {dimple_late:.2f} nm")
print(f"apex rise / thickness, late: {late_rate:.3f}")
print("NEGLECTED EFFECTS")
for degrees in (4.0, 6.0):
    print(f"ratio at {degrees:.0f} degrees: {1 / np.sin(np.radians(degrees)):.2f}")
print(f"flat bottom width: {bottom_width:.1f} nm")
print(f"flat-bottom trench depth: {flat_depth:.2f} nm")
print(f"thickness when flat floor vanishes: {t_meet:.3f} nm")
print(f"mean rise / thickness, flat bottom: {flat_depth / t_fill:.2f}")
print(f"bottom-to-top growth rate ratio: {coverage:.2f}")
print(f"ratio at start, graded rate: {graded_start:.2f}")
print(f"ratio at top plane, graded rate: {graded_end:.2f}")
print(f"top thickness to fill, graded rate: {t_fill_graded:.3f} nm")
print(f"precursor molecule size: {molecule_size:.2f} nm")
print(f"wedge narrower than molecule: {molecule_size / (2 * tan_a):.2f} nm high")
print(f"metal atom size: {atom_size:.2f} nm")
print(f"wedge narrower than atom: {atom_size / (2 * tan_a):.2f} nm high")
print(f"thickness error on both walls: {thickness_error:.2f} nm")
print(f"resulting apex shift: {apex_shift:.2f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values)
half-angle: 5.0 degrees
trench opening: 20.0 nm
growth per cycle: 0.05 nm
MAIN RESULT
sin, cos, tan of half-angle: 0.08716, 0.99619, 0.08749
apex rise / film thickness, formula: 11.474
same ratio from distance definition: 11.474
wrong factor, cotangent: 11.430
WORKED TRENCH
depth: 114.30 nm
depth / opening: 5.72
sample film thickness: 5.0 nm
apex height at sample thickness: 57.37 nm
open area then, quadrature: 283.6 nm^2
open area then, formula: 283.6 nm^2
thickness when apex is at top plane: 9.962 nm
cycles to reach top plane, no nucleation delay: 199.2
apex rise per cycle: 0.574 nm
thickness where simple law ends: 10.038 nm
apex height where simple law ends: 115.18 nm
dimple when apex is at top plane: 9.96 nm
late film thickness: 30.0 nm
dimple at late thickness: 1.72 nm
apex rise / thickness, late: 1.061
NEGLECTED EFFECTS
ratio at 4 degrees: 14.34
ratio at 6 degrees: 9.57
flat bottom width: 3.0 nm
flat-bottom trench depth: 97.16 nm
thickness when flat floor vanishes: 1.637 nm
mean rise / thickness, flat bottom: 9.75
bottom-to-top growth rate ratio: 0.80
ratio at start, graded rate: 9.18
ratio at top plane, graded rate: 14.32
top thickness to fill, graded rate: 9.969 nm
precursor molecule size: 0.80 nm
wedge narrower than molecule: 4.57 nm high
metal atom size: 0.27 nm
wedge narrower than atom: 1.54 nm high
thickness error on both walls: 0.50 nm
resulting apex shift: 5.74 nm
ALL CHECKS PASSED
```
